# Why a mixed population of constant-hazard devices shows a falling failure rate

**Question.** A batch of thin gate oxides is held under constant stress. Each device has the same chance of failing in the next hour however long it has already survived, yet the failure rate of the batch falls with time. How can this happen when no device improves, and what sets the speed of the decline?

**Answer.**

## The mechanism: survival sorts the devices

The failure rate is measured on the devices still alive, and that group changes. Devices with a high hazard leave quickly; those with a low hazard stay. After some time the survivors contain a larger share of good devices than the original batch did, so their average hazard is lower. Each device has kept its own hazard throughout.

This requires a difference between devices. If all hazards were equal, removing some devices would leave the average unchanged. The wider the spread among those still alive, the more strongly failure selects, so the speed of the decline should be tied to a measure of spread. That measure turns out to be the variance, with a coefficient of one.

## What is assumed and what is measured

Device $i$ has a hazard $\lambda_i\ge 0$: if it is alive, its probability of failing in a short time $dt$ is $\lambda_i\,dt$. The hazard is constant in time but differs from device to device. Given their hazards, the devices fail independently, and failed devices are not replaced. The population is large enough for fractions to be equated with probabilities.

Let $E[\cdot]$ be the average over the original population. For one device, the survival probability $s$ obeys $ds/dt=-\lambda s$ with $s(0)=1$, so $s=e^{-\lambda t}$. The surviving fraction of the population is therefore

$$S(t)=E\left[e^{-\lambda t}\right].$$

The failure rate per surviving device is

$$h(t)=-\frac{1}{S}\frac{dS}{dt}.$$

This is not the failure density $f=-dS/dt=hS$, which counts failures per original device. Identical devices have constant $h$, but their $f$ still falls, because fewer devices remain to fail. The puzzle concerns $h$, from which that trivial decline has been divided out.

## From sorting to the formula

Let $g(\lambda)$ be the original distribution of hazards. A device of hazard $\lambda$ is still present at time $t$ with probability $e^{-\lambda t}$, so the distribution among survivors is

$$w_t(\lambda)=\frac{g(\lambda)\,e^{-\lambda t}}{S(t)}.$$

Division by $S$ normalizes it. Write $E_t[\cdot]$ and $\mathrm{Var}_t[\cdot]$ for the mean and variance taken with $w_t$. Differentiating $S$ under the average gives $dS/dt=-E[\lambda e^{-\lambda t}]$, and hence

$$h(t)=\frac{E[\lambda e^{-\lambda t}]}{E[e^{-\lambda t}]}=E_t[\lambda].$$

The population failure rate is the mean hazard of the survivors.

Next, follow the share of each hazard class. The quotient rule gives

$$\frac{\partial w_t}{\partial t}=-\lambda\,\frac{g e^{-\lambda t}}{S}-\frac{g e^{-\lambda t}}{S}\,\frac{1}{S}\frac{dS}{dt}.$$

The first fraction is $w_t$, and $-(1/S)\,dS/dt=h$, so

$$\frac{\partial w_t}{\partial t}=-(\lambda-h)\,w_t.$$

This is the sorting mechanism as an equation. Classes with a hazard above the current mean lose share, and classes below it gain share. The total share is conserved, because $E_t[\lambda-h]=0$.

Since $\lambda$ itself does not depend on time, the mean changes through the shares alone. Multiplying by $\lambda$ and integrating over the hazards gives

$$\frac{dh}{dt}=-E_t[\lambda(\lambda-h)]=-\left(E_t[\lambda^2]-h\,E_t[\lambda]\right)=-\left(E_t[\lambda^2]-h^2\right).$$

The last bracket is the variance, so

$$\boxed{-\frac{dh}{dt}=\mathrm{Var}_t[\lambda]}$$

The units agree: with time in hours, both sides are in $1/\mathrm{h}^2$. The decline rate here is the absolute rate $-dh/dt$. The relative rate, $-d\ln h/dt$, is $\mathrm{Var}_t[\lambda]/h$.

**When the derivatives are allowed.** For $t\ge t_0>0$, the quantities being averaged are bounded: $\lambda^k e^{-\lambda t}\le\lambda^k e^{-\lambda t_0}$, whose maximum, at $\lambda=k/t_0$, is $(k/(e t_0))^k$. Differentiation under the average is then legitimate for every distribution of finite hazards, even one whose original variance is infinite. At $t=0$ there is no exponential to tame the tail, and finite initial variance must be required. The inequality $(\lambda-\lambda e^{-\lambda t})/t\le\lambda^2$ then allows the limit $t\to0$ to be taken inside the average, and the result holds as a right derivative.

**When the decline is strict.** The factor $e^{-\lambda t}$ is positive, so no class vanishes completely at a finite time. If the original hazards differ, those of the survivors differ too, the variance is positive, and $h$ falls at every $t>0$. If all hazards are equal, $h$ is constant.

## The same result by counting departures

A device fails at time $t$ with a probability proportional to its hazard. The mean hazard of the devices failing at that moment is therefore weighted by one more factor of $\lambda$:

$$\bar\lambda_{\rm fail}=\frac{E_t[\lambda\cdot\lambda]}{E_t[\lambda]}=\frac{h^2+\mathrm{Var}_t[\lambda]}{h}=h+\frac{\mathrm{Var}_t[\lambda]}{h}.$$

They are worse than the average survivor by $\mathrm{Var}_t[\lambda]/h$. During $dt$ a fraction $h\,dt$ of the survivors leaves, and the mean hazard of the rest is

$$\frac{h-h\,dt\,\bar\lambda_{\rm fail}}{1-h\,dt}=\left(h-h^2dt-\mathrm{Var}_t[\lambda]\,dt\right)(1+h\,dt)+O(dt^2)=h-\mathrm{Var}_t[\lambda]\,dt+O(dt^2).$$

The terms $\pm h^2dt$ cancel: the loss of average devices does not alter the mean. What remains is the excess hazard of those that leave, $\mathrm{Var}_t[\lambda]/h$, times the rate $h$ at which they leave.

## Two classes, and the end of the decline

Let the population contain a slow class with hazard $a$ and a fast class with hazard $b>a$, and let $p$ be the fast share among survivors. Then $h=a+p(b-a)$. The slow devices lie $p(b-a)$ below this mean and the fast ones $(1-p)(b-a)$ above it, so

$$\mathrm{Var}_t[\lambda]=(1-p)p^2(b-a)^2+p(1-p)^2(b-a)^2=p(1-p)(b-a)^2.$$

This is largest at $p=1/2$. A population that starts with mostly fast devices therefore shows a decline that first accelerates. Take $a=0.05$ and $b=0.50$ per hour with an initial fast share of 0.80. The decline rate starts at

$$0.80\times0.20\times(0.45)^2=0.0324\ \mathrm{h^{-2}}.$$

The ratio of fast to slow survivors is $4e^{-0.45t}$, with $t$ in hours. It reaches one at $t=\ln4/0.45=3.08$ h, when the decline rate peaks at $(0.45)^2/4=0.0506\ \mathrm{h^{-2}}$. Thus $h$ falls throughout, but its slope need not flatten steadily. By 60 h the failure rate is 0.0500 per hour, that of the slow class.

The late limit is general: $h$ tends to the lowest hazard $m$ present in the population, meaning that no share of the devices lies below $m$ and that every interval $[m,m+\delta)$ with $\delta>0$ holds a positive share. To see this, put $x=\lambda-m$ and choose any $\varepsilon>0$. Devices with $x\le\varepsilon$ contribute at most $\varepsilon$ to $h-m=E_t[x]$. For $t\ge1/\varepsilon$ the function $xe^{-xt}$ decreases beyond $x=\varepsilon$, so the remaining devices contribute at most

$$\frac{\varepsilon e^{-\varepsilon t}}{E[e^{-xt}]}\le\frac{\varepsilon e^{-\varepsilon t}}{e^{-\varepsilon t/2}P(x<\varepsilon/2)}=\frac{\varepsilon e^{-\varepsilon t/2}}{P(x<\varepsilon/2)}\longrightarrow0.$$

Since $\varepsilon$ can be as small as desired, $h\to m$.

## A gate-oxide example

Consider $\mathrm{SiO_2}$ gate oxides on silicon with a mean thickness of 1.6 nm, stressed at 2.6 V and 125 °C. Failure means the first breakdown event. In oxides this thin, very few defects are needed to form a conducting path, and the Weibull slope of breakdown is roughly one. A constant hazard per device is then a first model. A measured slope belongs to a batch, however, and sorting pulls it below the slope of a single device: in the model below, the local slope of the batch is 0.98 at 1 h and 0.86 at 10 h. A batch slope near one thus leaves room for some wear-out in each device, which is treated further on.

The thickness varies normally between devices with a standard deviation of 0.05 nm, and the hazard is taken to rise tenfold for each 0.20 nm of thinning. With $z$ the thinning in standard deviations,

$$\lambda=\lambda_m e^{\sigma z},\qquad \sigma=\ln10\times\frac{0.05}{0.20}=0.576,$$

where $\lambda_m=0.10$ per hour is the median hazard. An oxide one standard deviation thinner than the mean has $e^{0.576}=1.78$ times the median hazard.

For a standard normal $z$, completing the square gives $E[e^{cz}]=e^{c^2/2}$. With $c=\sigma$ this yields the initial mean, and with $c=2\sigma$ the mean square:

$$h(0)=\lambda_m e^{\sigma^2/2}=0.118\ \mathrm{h^{-1}},$$

$$\mathrm{Var}_0[\lambda]=\lambda_m^2\left(e^{2\sigma^2}-e^{\sigma^2}\right)=5.47\times10^{-3}\ \mathrm{h^{-2}}.$$

At later times the averages are evaluated numerically:

| $t$ (h) | $S$ | $h$ (1/h) | $\mathrm{Var}_t[\lambda]$ ($10^{-3}$/h²) |
|---|---|---|---|
| 0 | 1.000 | 0.118 | 5.47 |
| 10 | 0.371 | 0.0856 | 2.03 |
| 40 | 0.051 | 0.0539 | 0.58 |

The decline rate was also found without using the hazards of the survivors. Since $h=-d\ln S/dt$, it is the second time derivative of $\ln S$, which can be taken from the survival curve by finite differences. It agrees with the variance to all digits shown in the numerical output.

At 10 h the standard deviation among survivors is 0.0451 per hour, so the failure rate is falling at $(0.0451)^2=2.03\times10^{-3}\ \mathrm{h^{-2}}$. The devices failing at that time have a mean hazard of

$$0.0856+\frac{0.00203}{0.0856}=0.109\ \mathrm{h^{-1}}.$$

In a simulation of three million devices, those failing near 10 h had a mean hazard of $0.1093\pm0.0002$ per hour, in agreement.

The same simulation tests the decline over a finite interval. Integrating the boxed result gives

$$h(t_1)-h(t_2)=\int_{t_1}^{t_2}\mathrm{Var}_t[\lambda]\,dt.$$

Counting failures between 4 and 6 h, and again between 14 and 16 h, gave rates of 0.0980 and 0.0764 per hour. The drop is $0.0216\pm0.0003$ per hour. The variance of the hazards of the simulated survivors, integrated from 5 to 15 h, is 0.0211 per hour. The difference is about two standard errors of the count.

**Consequences for a forecast.** If the initial rate persisted, a fraction $e^{-0.118\times40}=0.0089$ would survive to 40 h. In the mixture 0.051 survives, 5.7 times as many. The sign of this error is general for constant individual hazards: $h(t)\le h(0)$, and $S=\exp(-\int_0^t h\,dt')$, so extrapolating the initial rate cannot overestimate survival.

The numbers also show what a burn-in would achieve in this model. After 10 h the failure rate of the survivors is 28% below its initial value, but 63% of the devices have been lost. The gain comes from selection, not from repair, and here it is expensive.

## When each device also ages

If individual hazards $a(t)$ depend on time, the shares still obey $\partial w_t/\partial t=-(a-h)w_t$, because a device's instantaneous hazard determines its removal. The mean $h=E_t[a]$ now changes in two ways:

$$\frac{dh}{dt}=E_t\left[\frac{\partial a}{\partial t}\right]-\mathrm{Var}_t[a].$$

The first term is ageing and the second is sorting. A failure rate can fall although every device is wearing out, provided that the variance is the larger term.

Suppose that each oxide has a Weibull slope $\beta=1.1$ instead of 1, with survival probability $e^{-(\lambda t)^\beta}$. Here $\lambda$ sets the time scale, with the same distribution as before, and is no longer the hazard. The hazard is $-d\ln s/dt$, which is the time derivative of $(\lambda t)^\beta$:

$$a=\beta\lambda^\beta t^{\beta-1},\qquad \frac{\partial a}{\partial t}=\frac{\beta-1}{t}\,a.$$

The ageing term is thus $(\beta-1)h/t$. At 10 h,

$$\frac{dh}{dt}=(0.914-2.717)\times10^{-3}=-1.80\times10^{-3}\ \mathrm{h^{-2}}.$$

Ageing cancels about one third of the sorting term. The net decline is only 11% slower than in the constant-hazard model, because the variance term has itself grown from 2.03 to $2.72\times10^{-3}\ \mathrm{h^{-2}}$. Early in the test the outcome is different: ageing wins, and the failure rate rises until 2.2 h before it falls. Even this slight wear-out therefore changes the sign of the early trend. These numbers depend strongly on $\beta$, which is known only roughly: for $\beta=1.3$ the rate rises until 5.6 h, and the decline at 10 h is 35% slower than with constant hazards.

## How far the example describes real oxides

The parameters are rough values for ultrathin oxides under accelerated stress, not data for a particular process. The voltage divided by the thickness is 16 MV/cm, far above normal operation; the field in the oxide is lower, since part of the voltage drops in the silicon and the gate. The thickness spread and the tenfold change per 0.20 nm set $\sigma$ directly, so any error in them passes straight into the spread of the hazards: with 0.15 or 0.25 nm per decade instead of 0.20, the decline rate at 10 h changes by about +30% or −24%. Of the neglected physical effects estimated here, wear-out has the largest influence on the decline rate at 10 h. Series resistance narrows the spread, because thinner oxides leak more and lose more of the applied voltage. Let the leakage, like the hazard, rise tenfold for each 0.20 nm of thinning. For a median leakage of 1000 A/cm², an area of 1 µm² and a series resistance of 100 Ω, the median loss is 1 mV. With a hazard proportional to the 44th power of voltage, the variance at 10 h falls by about 4%. Roughly half of this comes from the narrower spread, and the rest from the voltage loss common to all devices, which lowers every hazard. A temperature spread of 1 K between devices, with an activation energy of 0.7 eV, raises it by about 0.4%. The model also takes thickness as the only source of unequal hazards; in real batches an early decline often comes from a small share of oxides with extrinsic defects, which is closer to the two-class case. Finally, a circuit may keep working after a first, soft breakdown, so the times calculated here are not circuit lifetimes.

## What a falling rate does and does not prove

The formula runs from the mixture to the failure rate, and the inference cannot simply be reversed. Imagine identical devices that each improve with age, with an individual hazard equal to the mixture's $h(t)$. Their survival curve is $\exp(-\int_0^t h\,dt')=S(t)$, the same as that of the mixture. Lifetimes alone, with one failure per device, cannot distinguish the two cases. Separate evidence can: if a property measured before the stress, such as the thickness or the initial leakage, predicts which devices fail early, the devices were different from the start. Such a property may explain only part of the spread in hazard. For constant individual hazards, it is the full variance among survivors that gives the slope of the failure rate.

## Computed results

```
SiO2 gate oxide example (rough typical parameters)
mean thickness = 1.60 nm, sd = 0.050 nm
thickness per decade of hazard = 0.20 nm
stress = 2.60 V at 125 deg C
nominal field V/thickness = 16.25 MV/cm
median hazard = 0.100 1/h
sd of ln(hazard) = 0.5756
hazard factor for 1 sd thinner oxide = 1.7783
t[h]  S  h[1/h]  sd[1/h]  variance[1/h^2]  -dh/dt[1/h^2]
   0  1.00000  0.118020  0.073974  5.4722e-03  5.4722e-03
   2  0.79764  0.108509  0.064457  4.1547e-03  4.1547e-03
   5  0.58574  0.097908  0.054982  3.0230e-03  3.0230e-03
  10  0.37102  0.085556  0.045100  2.0340e-03  2.0340e-03
  20  0.17147  0.070214  0.034219  1.1710e-03  1.1710e-03
  40  0.05053  0.053879  0.024057  5.7873e-04  5.7873e-04
S(40 h) if initial rate persisted = 0.00891
true S(40 h) / that forecast = 5.673
simulated devices = 3000000
counted rate, 4-6 h = 0.09803 1/h
counted rate, 14-16 h = 0.07641 1/h
counted drop = 0.02162 +- 0.00028 1/h
survivor variance summed 5-15 h = 0.02107 1/h
mean hazard of devices failing near 10 h = 0.10931 +- 0.00018 1/h
h + variance/h at 10 h = 0.10933 1/h
two classes: 0.05 and 0.50 1/h, fast share = 0.80
two classes: -dh/dt at 0 h = 0.03240 1/h^2
two classes: largest -dh/dt = 0.05063 1/h^2 at 3.081 h
two classes: rate at 60 h = 0.050000 1/h
wear-out, Weibull slope 1.10, at 10 h:
  ageing term = 9.1414e-04 1/h^2
  variance term = 2.7172e-03 1/h^2
  ageing/variance = 0.336
  net dh/dt = -1.8030e-03 1/h^2
  failure rate peaks at 2.223 h
leakage = 1000 A/cm2, area = 1.0 um2, series R = 100 ohm
voltage exponent = 44, median voltage loss = 1.000 mV
series R changes variance at 10 h by -4.08 %
activation energy = 0.70 eV, temperature sd = 1.0 K
sd of ln(hazard) from temperature = 0.0512
it changes variance at 10 h by 0.44 %
```
